# Raman activity of cubic and tetragonal BaTiO3 from factor-group analysis: verification in Python

```python
# Claim under test: the optical phonons of cubic BaTiO3 (Pm-3m) are 3T1u + T2u,
# none first-order Raman active; those of tetragonal BaTiO3 (P4mm) are
# 3A1 + B1 + 4E, all Raman active.
# Group-theory side: characters of atomic displacements and of the polarizability.
# Independent side: eigenmodes of a spring model built from bonds alone, and
# numerical derivatives of a Ti-O bond-polarizability model.
# Symbols: R = 3x3 point operation, D = its 15x15 action on the displacements,
# a, c = cell edges (nm), q = direction of the phonon wavevector,
# TO/LO = transverse/longitudinal optical. Springs in N/m, masses in u.
import itertools
import numpy as np
from scipy import constants as sc

species = np.array(["Ba", "Ti", "O", "O", "O"])
mass = np.array([137.3, 47.87, 16.0, 16.0, 16.0])
root_mass = np.sqrt(np.repeat(mass, 3))
a, c = 0.40, 0.404
shift_ti, shift_apical, shift_basal = 0.006, -0.010, -0.005
spring = {"TiO": (100.0, 1), "BaO": (15.0, 2), "OO": (15.0, 2), "BaTi": (10.0, 3)}
decay = 0.05                      # nm, decay length of the springs
index, wavelength = 2.4, 532.0    # refractive index, laser wavelength in nm
z_ba, z_ti, z_par, z_perp = 2.7, 7.2, -5.7, -2.1
born = np.array([[z_ba] * 3, [z_ti] * 3, [z_perp, z_perp, z_par],
                 [z_perp, z_par, z_perp], [z_par, z_perp, z_perp]])
assert np.allclose(born.sum(axis=0), 0)


def crystal(edge_c, shift):
    box = np.array([a, a, edge_c])
    sites = np.array([[0, 0, 0], [.5, .5, .5], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    return box, sites * box + shift


def polar_shift(scale):
    s = np.zeros((5, 3))
    s[:, 2] = scale * np.array([0, shift_ti, shift_apical, shift_basal, shift_basal])
    return s


def operations(cell):
    """All signed permutation matrices that map the crystal onto itself."""
    box, pos = cell
    found = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product((1, -1), repeat=3):
            R = np.diag(signs) @ np.eye(3)[list(perm)]
            if not np.allclose(np.abs(R) @ box, box):
                continue
            off = ((pos @ R.T)[:, None, :] - pos[None]) / box
            lands = np.all(np.abs(off - np.round(off)) < 1e-6, axis=2)
            lands &= species[:, None] == species[None]
            if lands.any(axis=1).all():
                found.append((R, np.kron(lands.T.astype(float), R)))
    return found


def label(R):
    det = round(np.linalg.det(R))
    tr = round(np.trace(det * R))
    diagonal = np.allclose(np.abs(R), np.eye(3))
    name = {3: "1", 0: "3", 1: "4"}.get(tr, "2(100)" if diagonal else "2(110)")
    if det < 0:
        name = name.replace("2", "m") if name[0] == "2" else "-" + name
    return name


def irreps_cubic(R):
    det = round(np.linalg.det(R))
    sign = round(np.linalg.det(np.abs(R)))
    t = np.trace(det * R)
    even = {"A1": 1, "A2": sign, "E": np.trace(np.abs(R)) - 1, "T1": t, "T2": sign * t}
    table = {k + "g": v for k, v in even.items()}
    table.update({k + "u": det * v for k, v in even.items()})
    return table


def irreps_tetragonal(R):
    a2 = round(np.linalg.det(R[:2, :2]))
    b1 = 1 if abs(R[0, 0]) > 0.5 else -1      # sign taken by x^2 - y^2
    return {"A1": 1, "A2": a2, "B1": b1, "B2": a2 * b1, "E": R[0, 0] + R[1, 1]}


def decompose(chi, ops, irreps):
    tables = [irreps(R) for R, _ in ops]
    result = {}
    for name in tables[0]:
        n = sum(x * t[name] for x, t in zip(chi, tables)) / len(ops)
        assert abs(n - round(n)) < 1e-6
        if round(n):
            result[name] = round(n)
    return result


def text(d):
    return " + ".join((str(n) if n > 1 else "") + k for k, n in d.items())


def bonds(cell):
    """Bonds between different sublattices shorter than 0.38 nm."""
    box, pos = cell
    out = []
    for i, j in itertools.combinations(range(5), 2):
        kind = species[i] + species[j]
        k0, shell = spring[kind]
        for n in itertools.product((-1, 0, 1), repeat=3):
            v = pos[j] - pos[i] + np.array(n) * box
            r = np.linalg.norm(v)
            if r < 0.38:
                k = k0 * np.exp(-(r - 0.5 * a * np.sqrt(shell)) / decay)
                out.append((i, j, v, k, kind == "TiO"))
    return out


def force_constants(cell, q=None):
    F = np.zeros((15, 15))
    for i, j, v, k, _ in bonds(cell):
        block = k * np.outer(v, v) / (v @ v)
        si, sj = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        F[si, si] += block
        F[sj, sj] += block
        F[si, sj] -= block
        F[sj, si] -= block
    if q is not None:             # macroscopic field of a longitudinal wave
        w = (born * np.array(q)).ravel()
        volume = np.prod(cell[0]) * 1e-27
        F += sc.e**2 / (sc.epsilon_0 * index**2 * volume) * np.outer(w, w)
    return F


def modes(cell, q=None):
    """Optical frequencies in 1/cm grouped by degeneracy, with eigenvectors."""
    W = force_constants(cell, q) / np.outer(root_mass, root_mass)
    val, vec = np.linalg.eigh(W)
    freq = np.sqrt(np.abs(val) / sc.atomic_mass) / (2 * np.pi * sc.c * 100)
    assert freq[:3].max() < 1e-2 and val[3] > 1e-3
    groups = [[3]]
    for m in range(4, 15):
        if freq[m] - freq[m - 1] < 1e-5:
            groups[-1].append(m)
        else:
            groups.append([m])
    return [(freq[g].mean(), vec[:, g]) for g in groups]


def polarizability_slopes(cell, h=1e-5):
    """d(alpha)/d(displacement)/sqrt(mass), only Ti-O bonds being polarizable."""
    tio = [b for b in bonds(cell) if b[4]]
    first = np.array([b[0] for b in tio])
    second = np.array([b[1] for b in tio])
    vectors = np.array([b[2] for b in tio])

    def alpha(u):
        v = vectors + u[second] - u[first]
        r = np.linalg.norm(v, axis=1)
        par, perp = (2 * r / a)**4, 0.5 * (2 * r / a)**2
        return perp.sum() * np.eye(3) + np.einsum("b,bi,bj->ij", (par - perp) / r**2, v, v)

    slopes = []
    for m in range(15):
        u = np.zeros(15)
        u[m] = h
        u = u.reshape(5, 3)
        slopes.append((alpha(u) - alpha(-u)) / (2 * h) / root_mass[m])
    return np.array(slopes)


def tensors(cell, vec):
    return np.einsum("mij,mk->kij", polarizability_slopes(cell), vec)


def total_strength(cell):
    return np.sum(polarizability_slopes(cell)**2)


cubic = crystal(a, np.zeros((5, 3)))
tetra = crystal(c, polar_shift(1.0))
strained = crystal(c, np.zeros((5, 3)))
reference = total_strength(tetra)
print(f"cell: a = {a:.3f} nm, c = {c:.3f} nm")
print(f"shifts Ti, apical O, basal O: {shift_ti}, {shift_apical}, {shift_basal} nm")
print("springs (N/m): " + ", ".join(f"{k} {v[0]:.0f}" for k, v in spring.items())
      + f"; decay length {decay} nm")
print(f"masses Ba, Ti, O: {mass[0]}, {mass[1]}, {mass[2]} u")
print(f"Born charges Ba, Ti, O par, O perp: {z_ba}, {z_ti}, {z_par}, {z_perp} e")

found_modes = {}
for title, cell, irreps, order in (("cubic", cubic, irreps_cubic, 48),
                                   ("tetragonal", tetra, irreps_tetragonal, 8)):
    ops = operations(cell)
    assert len(ops) == order
    tables = np.array([list(irreps(R).values()) for R, _ in ops], float)
    assert np.allclose(tables.T @ tables / order, np.eye(tables.shape[1]))
    chi = np.array([np.trace(D) for _, D in ops])
    vector = np.array([np.trace(R) for R, _ in ops])
    symmetric = np.array([(np.trace(R)**2 + np.trace(R @ R)) / 2 for R, _ in ops])
    print(f"{title}: {order} operations; class, size, unmoved atoms, chi, chi(alpha)")
    classes = {}
    for n, (R, D) in enumerate(ops):
        unmoved = sum(np.any(D[3*i:3*i+3, 3*i:3*i+3]) for i in range(5))
        assert abs(chi[n] - unmoved * np.trace(R)) < 1e-9
        classes.setdefault(label(R), []).append((unmoved, round(chi[n]), round(symmetric[n])))
    for name, rows in classes.items():
        assert len(set(rows)) == 1
        print(f"  {name:7s}{len(rows):2d}{rows[0][0]:3d}{rows[0][1]:5d}{rows[0][2]:4d}")
    optical = decompose(chi - vector, ops, irreps)
    raman = decompose(symmetric, ops, irreps)
    print(f"  all modes: {text(decompose(chi, ops, irreps))}")
    print(f"  optical: {text(optical)}; polarizability: {text(raman)}")

    # eigenmodes of the spring model, classified one eigenspace at a time
    W = force_constants(cell) / np.outer(root_mass, root_mass)
    assert all(np.allclose(D @ W, W @ D) for _, D in ops)
    counted, found_modes[title] = {}, []
    for freq, vec in modes(cell):
        kind = decompose([np.trace(vec.T @ D @ vec) for _, D in ops], ops, irreps)
        assert list(kind.values()) == [1]
        name = list(kind)[0]
        counted[name] = counted.get(name, 0) + 1
        T = tensors(cell, vec)
        strength = np.sum(T**2) / reference
        assert (strength > 1e-9) == (name in raman)
        dipole = np.einsum("ai,aik->ik", born, (vec / root_mass[:, None]).reshape(5, 3, -1))
        assert (np.sum(dipole**2) > 1e-10) == (name not in ("T2u", "B1"))
        if title == "tetragonal":
            expected = np.zeros_like(T)
            if name == "E":
                for i, j in ((0, 2), (2, 0), (1, 2), (2, 1)):
                    expected[:, i, j] = T[:, i, j]
            else:
                sign = 1 if name == "A1" else -1
                expected[:, 0, 0], expected[:, 1, 1] = T[:, 0, 0], sign * T[:, 0, 0]
                expected[:, 2, 2] = T[:, 2, 2] if name == "A1" else 0
            assert np.allclose(T, expected, atol=1e-7 * np.sqrt(reference))
        found_modes[title].append((freq, name, strength))
    assert counted == optical
    if title == "cubic":
        assert optical == {"T1u": 3, "T2u": 1}
        # a general tensor, antisymmetric part included, is still even
        assert not set(optical) & set(decompose(vector**2, ops, irreps))
        print("  model modes (1/cm): " + ", ".join(f"{n} {f:.1f}" for f, n, _ in found_modes[title]))
    else:
        assert optical == {"A1": 3, "B1": 1, "E": 4}
        print("  model modes: frequency (1/cm), irrep, share of Raman strength")
        for f, n, s in found_modes[title]:
            print(f"  {f:7.1f}  {n:2s}  {s:.2e}")
        for parent, children in (("T1u", {"A1": 1, "E": 1}), ("T2u", {"B1": 1, "E": 1})):
            split = decompose([irreps_cubic(R)[parent] for R, _ in ops], ops, irreps)
            assert split == children
            print(f"  correlation {parent} -> {text(split)}")

# in this five-atom cell the scattering needs atoms to leave their inversion
# centres, which the polar shifts do and tetragonal strain alone does not
assert len(operations(strained)) == 16
dark = total_strength(strained) / reference
assert dark < 1e-12 and total_strength(cubic) / reference < 1e-12
small = total_strength(crystal(c, polar_shift(0.1))) / total_strength(crystal(c, polar_shift(0.05)))
assert abs(small - 4) < 0.08
print(f"strained centrosymmetric cell, Raman strength / tetragonal: {dark:.0e}")
print(f"strength ratio when a small polar distortion doubles: {small:.3f}")


def seen(q, i, j):
    """Frequencies visible through tensor component ij for phonons along q."""
    return np.array([f for f, v in modes(tetra, q)
                     if np.sum(tensors(tetra, v)[:, i, j]**2) / reference > 1e-10])


along_y, along_z = (0, 1, 0), (0, 0, 1)
to = {n: np.array([f for f, m, _ in found_modes["tetragonal"] if m == n]) for n in ("A1", "B1", "E")}
a1_lo, e_lo = seen(along_z, 2, 2), seen(along_y, 1, 2)
assert np.allclose(seen(along_y, 2, 2), to["A1"]) and np.allclose(seen(along_y, 0, 2), to["E"])
assert len(seen(along_z, 0, 1)) == 0
assert np.allclose(seen(along_z, 0, 0), np.sort(np.concatenate([a1_lo, to["B1"]])))
count_none, count_z, count_y = (len(modes(tetra, q)) for q in (None, along_z, along_y))
assert (count_none, count_z, count_y) == (8, 8, 12)
assert len(a1_lo) == 3 and len(e_lo) == 4


def row(values):
    return ", ".join(f"{v:.1f}" for v in values)


print(f"distinct frequencies: no field {count_none}, q along z {count_z}, q along y {count_y}")
print(f"A1(TO): {row(to['A1'])}; A1(LO): {row(a1_lo)} 1/cm")
print(f"E(TO): {row(to['E'])} 1/cm")
print(f"E(LO): {row(e_lo)} 1/cm")
print(f"lines in z(xx)z: {len(seen(along_z, 0, 0))}, z(xy)z: {len(seen(along_z, 0, 1))}, "
      f"y(zz)y: {len(seen(along_y, 2, 2))}, y(xz)y: {len(seen(along_y, 0, 2))}")

# sizes of neglected effects
q_light = 4 * np.pi * index / wavelength
photon = sc.h * sc.c / (wavelength * 1e-9) / sc.e
print(f"laser {wavelength:.0f} nm = {photon:.2f} eV, refractive index {index}")
print(f"backscattering q = {q_light:.4f} 1/nm = {q_light * a / np.pi:.4f} of zone edge")
print(f"(q a)^2 = {(q_light * a)**2:.1e}")
temperature = 400.0
stiffness = force_constants(cubic)[5, 5]
thermal = np.sqrt(sc.k * temperature / stiffness) * 1e9


def displaced_ti(per_axis):
    s = np.zeros((5, 3))
    s[1] = per_axis
    return total_strength(crystal(a, s)) / reference


off_centre = 0.010
print(f"Ti site stiffness {stiffness:.1f} N/m; thermal rms at {temperature:.0f} K: {thermal:.4f} nm per axis")
print(f"strength with Ti at thermal rms / tetragonal: {displaced_ti(thermal):.2f}")
print(f"strength with Ti {off_centre:.3f} nm off centre along [111] / tetragonal: "
      f"{displaced_ti(off_centre / np.sqrt(3)):.2f}")
print("every check passed")
```

Printed output:

```
cell: a = 0.400 nm, c = 0.404 nm
shifts Ti, apical O, basal O: 0.006, -0.01, -0.005 nm
springs (N/m): TiO 100, BaO 15, OO 15, BaTi 10; decay length 0.05 nm
masses Ba, Ti, O: 137.3, 47.87, 16.0 u
Born charges Ba, Ti, O par, O perp: 2.7, 7.2, -5.7, -2.1 e
cubic: 48 operations; class, size, unmoved atoms, chi, chi(alpha)
  1       1  5   15   6
  m(100)  3  5    5   2
  2(100)  3  5   -5   2
  -1      1  5  -15   6
  m(110)  6  3    3   2
  4       6  3    3   0
  2(110)  6  3   -3   2
  -4      6  3   -3   0
  3       8  2    0   0
  -3      8  2    0   0
  all modes: 4T1u + T2u
  optical: 3T1u + T2u; polarizability: A1g + Eg + T2g
  model modes (1/cm): T1u 145.4, T2u 252.3, T1u 261.7, T1u 583.9
tetragonal: 8 operations; class, size, unmoved atoms, chi, chi(alpha)
  1       1  5   15   6
  m(100)  2  5    5   2
  2(100)  1  5   -5   2
  m(110)  2  3    3   2
  4       2  3    3   0
  all modes: 4A1 + B1 + 5E
  optical: 3A1 + B1 + 4E; polarizability: 2A1 + B1 + B2 + E
  model modes: frequency (1/cm), irrep, share of Raman strength
    143.7  E   1.03e-02
    144.7  A1  8.53e-03
    250.0  E   3.15e-02
    251.2  B1  5.94e-03
    259.4  E   9.90e-02
    261.5  A1  1.09e-01
    580.8  E   7.10e-02
    585.4  A1  6.65e-01
  correlation T1u -> A1 + E
  correlation T2u -> B1 + E
strained centrosymmetric cell, Raman strength / tetragonal: 2e-23
strength ratio when a small polar distortion doubles: 4.000
distinct frequencies: no field 8, q along z 8, q along y 12
A1(TO): 144.7, 261.5, 585.4; A1(LO): 145.1, 355.4, 880.9 1/cm
E(TO): 143.7, 250.0, 259.4, 580.8 1/cm
E(LO): 144.0, 250.0, 354.1, 877.8 1/cm
lines in z(xx)z: 4, z(xy)z: 0, y(zz)y: 3, y(xz)y: 4
laser 532 nm = 2.33 eV, refractive index 2.4
backscattering q = 0.0567 1/nm = 0.0072 of zone edge
(q a)^2 = 5.1e-04
Ti site stiffness 226.7 N/m; thermal rms at 400 K: 0.0049 nm per axis
strength with Ti at thermal rms / tetragonal: 0.33
strength with Ti 0.010 nm off centre along [111] / tetragonal: 0.45
every check passed
```
